SELECTION RULES FOR MOMENTUM MATRIX ELEMENTS, WITH THE Γ25' LEVEL OF SILICON

1. Premises and conventions

The one-electron Hamiltonian is H = p²/2m + V(r), with p = −iħ∇, m the free-electron mass and V a real, local, lattice-periodic potential. Spin and spin–orbit coupling are left out. Bloch functions ψ_n at a fixed wavevector k0 are normalised to one over a primitive cell, and every matrix element is an integral over that cell:

p_nm = ⟨ψ_n|p|ψ_m⟩.

Each energy level at k0 is assumed to carry one irreducible representation of the group of k0, so accidental degeneracy is excluded.

These matrix elements enter the k·p method as follows. Write a Bloch function at wavevector k as exp[i(k − k0)·r] φ(r). The factor φ then has Bloch wavevector k0. Since p acting on the exponential adds ħ(k − k0), the Schrödinger equation becomes

[H + (ħ/m)(k − k0)·p + ħ²(k − k0)²/2m] φ = E φ.

Expanding φ in the functions ψ_m at k0 gives a matrix problem in which (ħ/m)p_nm is the coefficient of the term linear in k − k0.

2. The group-theoretical rule

Let g = {R|τ} be an operation of the group of k0, with rotational part R and translational part τ. Define (O_g f)(r) = f(g⁻¹r). This operator commutes with H, so it maps a level into itself:

O_g ψ_mβ = Σ_β' ψ_mβ' D^m_β'β(g).

The momentum commutes with translations, so τ drops out of its transformation law:

O_g p_i O_g⁻¹ = Σ_j p_j R_ji.

The integrand of a matrix element between two Bloch functions of the same k0 is lattice-periodic. Its integral is therefore unchanged when g carries the primitive cell into another primitive cell. Writing M_αiβ = ⟨ψ_nα|p_i|ψ_mβ⟩ and transforming all three factors gives

M_αiβ = Σ_α'jβ' M_α'jβ' [D^n_α'α(g)]* R_ji D^m_β'β(g).

With M regarded as a row vector this reads

M = M T(g), T(g) = D^n(g)* ⊗ R ⊗ D^m(g).

For a lattice translation t, D^m is exp(−ik0·t) times the unit matrix and D^n* is exp(+ik0·t) times the unit matrix. The phases cancel and T = 1. Hence T depends on R alone and is an ordinary representation of the finite point group of k0, which has h elements.

Average the condition over that group:

M = M Π, Π = (1/h) Σ_R T(R).

Because T(R)Π = Π for every R, Π² = Π, so Π is a projector. Conversely, ΠT(R) = Π, so every M with M = MΠ satisfies all the symmetry conditions. The number N of independent constants is therefore the rank of Π. For a projector the rank equals the trace:

N = (1/h) Σ_R χ_n(R)* χ_V(R) χ_m(R),

where χ_V(R) = tr R is the character of the vector representation. N counts how often Γ_n* × Γ_V × Γ_m contains the identity representation. If N = 0, then M = 0 and all momentum matrix elements between the two levels vanish. If N > 0, spatial symmetry leaves N constants, whose values it does not fix.

3. What time reversal adds

Without spin, time reversal is complex conjugation. It commutes with H because V is real. Let 2k0 = G, with G a reciprocal lattice vector; the case k0 = 0 is included. The function ψ* has wavevector −k0 = k0 − G, which is equivalent to k0, and it has the same energy as ψ.

For a nondegenerate level this requires ψ* = cψ with |c| = 1. The function √c ψ is then real, since its conjugate is (√c)* c ψ = √c ψ. Take ψ in this real form. A lattice translation t multiplies it by exp(ik0·t), which is +1 or −1 because exp(2ik0·t) = 1. The square ψ² is therefore periodic, and

p_nn = −iħ ∫ψ∇ψ d³r = −(iħ/2) ∫∇(ψ²) d³r = 0.

The last integral vanishes because the gradient of a periodic function integrates to zero over a cell. The term of E(k) linear in k − k0, which is (ħ/m)(k − k0)·p_nn, is then absent.

For two real functions at the same k0 the product ψ_nψ_m is periodic as well. Integration by parts gives

p_nm = −iħ ∫ψ_n∇ψ_m d³r = +iħ ∫ψ_m∇ψ_n d³r = −p_mn.

The matrix is purely imaginary and antisymmetric, in agreement with its Hermiticity. The functions that are real here are the full Bloch functions ψ. At k0 = 0 they coincide with their periodic parts u.

The same choice is possible for the degenerate levels used below. At k0 = 0 in the diamond structure the irreducible matrices D can be taken real. The conjugates ψ_β* then transform with the same D as the ψ_β and lie in the same level. By Schur's lemma ψ_β* = cψ_β with one common phase c, and multiplication by √c makes the whole set real.

4. Counting constants for Γ25' in the diamond structure

At k0 = 0 lattice translations act as the unit operator. The space-group operations, including those with a fractional translation, then give ordinary representations of the point group O_h. The inversion is taken about a bond centre. The levels are labelled by polynomials that have the same transformation matrices; the polynomials do not describe the shape of the functions.

Γ25' (even): X, Y, Z like yz, zx, xy
Γ2' (odd): S like xyz
Γ15 (odd): ξ_x, ξ_y, ξ_z like x, y, z
Γ12' (odd): γ_1 like xyz(2z² − x² − y²), γ_2 like √3 xyz(x² − y²)

The momentum belongs to Γ15 and is odd under inversion. Between levels of equal parity the contributions of R and of inversion times R to N cancel, so N = 0. In particular, p vanishes within Γ25'. Between levels of opposite parity these contributions are equal, and the average over O_h reduces to one over its proper rotations. Their characters are:

Class: E, 8C3, 3C4², 6C4, 6C2'
Γ25': 3, 0, −1, −1, 1
Γ15: 3, 0, −1, 1, −1
Γ2': 1, 1, 1, −1, −1
Γ12': 2, −1, 2, 0, 0
Γ1': 1, 1, 1, 1, 1

The product of the Γ25' and vector characters is 9, 0, 1, −1, −1. Multiplying by the characters of the partner level and by the class sizes, and dividing by the 24 rotations, gives

Γ2': N = (9 + 0 + 3 + 6 + 6)/24 = 1
Γ15: N = (27 + 0 − 3 − 6 + 6)/24 = 1
Γ12': N = (18 + 0 + 6 + 0 + 0)/24 = 1
Γ1': N = (9 + 0 + 3 − 6 − 6)/24 = 0

Thus Γ25' is connected to each of Γ2', Γ15 and Γ12' by one constant, while its elements with Γ1' vanish although the parities differ.

5. The nonzero elements

A matrix element is unchanged when its three factors are replaced by their images under a rotation. Three kinds of rotation suffice.

(a) The twofold rotations about the cubic axes. Under each of them X, Y, Z change sign exactly as x, y, z do, while S, γ_1 and γ_2 are unchanged.

(b) The threefold rotation x → y → z → x. It gives X → Y → Z → X and S → S.

(c) The fourfold rotation x → y, y → −x, z → z. It gives X → −Y, Y → X, Z → −Z, S → −S, γ_1 → −γ_1 and γ_2 → γ_2.

Below, X_j stands for X, Y, Z with j = x, y, z.

Γ2'. Operation (a) multiplies ⟨S|p_i|X_j⟩ by the signs of the labels i and j. Their product is +1 for all three twofold rotations if and only if i = j. Operation (b) makes the three remaining elements equal. They are imaginary by Section 3, so

⟨S|p_i|X_j⟩ = iP δ_ij, P real.

This is the single constant in ⟨S|p_x|X⟩ = iP, and antisymmetry gives ⟨X|p_x|S⟩ = −iP.

Γ15. In ⟨ξ_i|p_j|X_l⟩ the product of three label signs is +1 under all of (a) if and only if i, j, l are all different. Operation (b) links these six elements in two sets of three. Operation (c) joins the sets:

⟨ξ_x|p_y|Z⟩ = ⟨ξ_y|(−p_x)|(−Z)⟩ = ⟨ξ_y|p_x|Z⟩.

Hence

⟨ξ_i|p_j|X_l⟩ = iQ for i, j, l all different, and 0 otherwise, Q real.

Γ12'. Operation (a) leaves the elements g_ai = ⟨γ_a|p_i|X_i⟩. Operation (c) gives g_1x = g_1y, g_2x = −g_2y and g_2z = −g_2z = 0. For operation (b), the identity

2x² − y² − z² = −(1/2)(2z² − x² − y²) + (3/2)(x² − y²)

shows that γ_1 → −(1/2)γ_1 + (√3/2)γ_2. Let G_a = g_ax + g_ay + g_az. Since (b) permutes the products p_iX_i cyclically, G_1 = −(1/2)G_1 + (√3/2)G_2. The relations from (c) give G_2 = 0, and therefore G_1 = 0. Setting g_1z = iR with R real gives g_1x = g_1y = −iR/2. Applying (b) to g_1z itself gives

g_1z = −(1/2)g_1x + (√3/2)g_2x,

so iR = iR/4 + (√3/2)g_2x and g_2x = i(√3/2)R. In full:

⟨γ_1|p_i|X_i⟩ = iR (−1/2, −1/2, 1) for i = x, y, z
⟨γ_2|p_i|X_i⟩ = iR (√3/2, −√3/2, 0) for i = x, y, z

P, Q and R have the dimension of momentum. Changing the overall sign of S, of the ξ triplet or of the γ doublet reverses the corresponding constant, so all three can be chosen non-negative.

6. Second-order matrix for the Γ25' level

Keep one level each of Γ2', Γ15 and Γ12', at energies Δ2, Δ15 and Δ12 above the Γ25' energy E_v. All other levels are omitted as a premise of the model. Since p vanishes within Γ25', the leading effect of H' = (ħ/m)k·p is of second order. Degenerate perturbation theory adds

W_jl = Σ_ν ⟨X_j|H'|ν⟩⟨ν|H'|X_l⟩/(E_v − E_ν)

to the diagonal term E_v + ħ²k²/2m, where ν runs over the six upper functions.

For the diagonal element of X, p_x leads to S with weight P² and to the γ doublet with total weight R²(1/4 + 3/4) = R². The components p_y and p_z lead to ξ_z and ξ_y, each with weight Q². Thus

H_XX = E_v + ħ²k²/2m − (ħ²/m²)[k_x²(P²/Δ2 + R²/Δ12) + (k_y² + k_z²)Q²/Δ15].

Between X and Y, the intermediate state S contributes P², ξ_z contributes Q², and the γ doublet contributes R²(1/4 − 3/4) = −R²/2:

H_XY = −(ħ²/m²) k_x k_y [P²/Δ2 + Q²/Δ15 − R²/(2Δ12)].

The remaining elements follow by cyclic permutation. For k along [100] all off-diagonal elements vanish, and the energies are E_v + A ħ²k²/2m with

A_X = 1 − (2/m)(P²/Δ2 + R²/Δ12)
A_Y = A_Z = 1 − (2/m) Q²/Δ15.

The selection rules thus separate the couplings: along this axis X is affected by Γ2' and Γ12', while Y and Z are affected by Γ15.

7. Numerical illustration for silicon

The compiled direct gap of Si is 3.35 eV (listed by Tiago 2004, temperature not stated). The model assigns this value to Δ15; the assignment is an assumption. The other two separations are assumed to be Δ2 = 4 eV and Δ12 = 10 eV. The coupling strengths are also assumed, in the form of energies 2P²/m = 20 eV, 2Q²/m = 14 eV and 2R²/m = 6 eV. They correspond to P/ħ = 11.5 nm⁻¹, Q/ħ = 9.58 nm⁻¹ and R/ħ = 6.27 nm⁻¹.

For X, the Γ2' level lowers the curvature coefficient by 5.00 and the Γ12' level by 0.600. For Y and Z, the Γ15 level lowers it by 4.18. The results are

A_X = −4.60
A_Y = A_Z = −3.18

Both coefficients are negative, so the three bands curve downwards along [100]. With the hole mass defined as −m/A, the model gives 0.217 m for the X band and 0.315 m for the Y and Z bands.

At k = 0.1 nm⁻¹ along [100] the second-order energies relative to E_v are −1.753 meV for X and −1.211 meV for Y and Z. Diagonalising the Hamiltonian of all nine functions, with the matrix elements of Section 5, gives −1.752 meV and −1.210 meV.